**Voltage drop across an edge-contacted copper film during electropolishing**

For uniform dissolution, the edge-to-centre drop is ΔV = R_s j R²/4, where R_s is the sheet resistance, j the current density and R the wafer radius. The program asserts this result, and the quarter of the drop expected between the centre and half the radius, against a two-dimensional resistor network. The same network tests the current ratio and the drop when current is proportional to local voltage. A polar network tests the extra loss at separate contact fingers, and sampled electron histories test the resistivity increase from diffuse surface scattering. For a 300 mm wafer at 20 mA/cm², the output gives 19 mV for a 1 µm film. For a 50 nm film it gives 383 mV with bulk resistivity, 518 mV with fully diffuse surface scattering and 765 mV with a rough allowance for grain boundaries. The plateau width, the grain-boundary allowance and the linear area resistance are chosen inputs, not computed properties of copper or of a particular bath.

## Numerical verification

```python
# Result under test: a disc-shaped metal film, contacted all round its edge and
# dissolving at uniform current density j, has the edge-to-centre voltage drop
#     drop = sheet_resistance * j * radius**2 / 4,
#     sheet_resistance = resistivity / thickness.
# Also tested: the rise of resistivity from diffuse surface scattering, the drop
# when current follows voltage linearly, and the extra drop at contact fingers.
# All internal quantities are in SI units.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import i0, i1


def uniform_drop(sheet_resistance, j, radius):
    return sheet_resistance * j * radius**2 / 4


def linear_kinetics(sheet_resistance, area_resistance, j_mean, radius):
    """Centre/edge current ratio and drop when local j = V / area_resistance."""
    k = np.sqrt(sheet_resistance / area_resistance)
    x = k * radius
    drop = sheet_resistance * j_mean * radius / (2 * k) * (i0(x) - 1) / i1(x)
    return 1 / i0(x), drop


def surface_factor(thickness, mean_free_path):
    """Film resistivity / bulk resistivity for fully diffuse surfaces."""
    kappa = thickness / mean_free_path

    def integrand(mu):
        return (1 - mu**2) * (1 - mu / kappa * (1 - np.exp(-kappa / mu)))
    return 1 / (1.5 * quad(integrand, 0, 1)[0])


def finger_extra(number, covered_fraction):
    """Extra drop from finger mean to centre, for current fed evenly over each
    finger, in units of sheet_resistance*j*radius**2."""
    m = np.arange(1, 20001)
    return np.sum(np.sinc(m * covered_fraction)**2 / m) / number


def square_network(sheet_resistance, radius, j, leak, rim_voltage, n=60):
    """Square resistor grid on the disc; arms that cross the rim are cut there.
    Each node loses the current (j + leak*V)*h**2 to the electrolyte."""
    h = radius / n
    k = np.arange(-n, n + 1)
    ix, iy = np.meshgrid(k, k, indexing="ij")
    inside = (ix**2 + iy**2) < n**2
    label = -np.ones(inside.shape, dtype=int)
    count = int(inside.sum())
    label[inside] = np.arange(count)
    px, py = ix[inside], iy[inside]
    x, y = px * h, py * h
    diagonal = np.full(count, leak * h**2)
    source = np.full(count, -j * h**2)
    rows, cols, values = [], [], []
    for dx, dy in ((1, 0), (-1, 0), (0, 1), (0, -1)):
        neighbour = label[px + dx + n, py + dy + n]
        free = neighbour >= 0
        if dx != 0:
            to_rim = np.sqrt(radius**2 - y**2) - dx * x
        else:
            to_rim = np.sqrt(radius**2 - x**2) - dy * y
        arm = np.where(free, h, to_rim)
        conductance = h / (arm * sheet_resistance)
        diagonal += conductance
        source += np.where(free, 0.0, conductance * rim_voltage)
        rows.append(np.nonzero(free)[0])
        cols.append(neighbour[free])
        values.append(-conductance[free])
    rows.append(np.arange(count))
    cols.append(np.arange(count))
    values.append(diagonal)
    matrix = coo_matrix((np.concatenate(values),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(count, count)).tocsc()
    voltage = spsolve(matrix, source)
    leak_current = np.sum(leak * voltage) * h**2
    return voltage[label[n, n]], voltage[label[n + n // 2, n]], leak_current


def polar_network(number, finger_cells, n_r=200, n_t=40):
    """One periodic sector of a unit disc, unit sheet resistance and unit j.
    Returns finger-to-centre and mean-rim-to-centre voltages."""
    dr = 1 / n_r
    dt = 2 * np.pi / (number * n_t)
    r = (np.arange(n_r) + 0.5) * dr
    index = np.arange(n_r * n_t).reshape(n_r, n_t)
    a = np.concatenate([index[:-1].ravel(), index.ravel()])
    b = np.concatenate([index[1:].ravel(), np.roll(index, -1, axis=1).ravel()])
    g = np.concatenate([np.repeat(np.arange(1, n_r) * dt, n_t),
                        np.repeat(dr / (r * dt), n_t)])
    # The additional unit conductance at cell 0 only fixes the zero of voltage.
    values = np.concatenate([g, g, -g, -g, [1.0]])
    rows = np.concatenate([a, b, a, b, [0]])
    cols = np.concatenate([a, b, b, a, [0]])
    matrix = coo_matrix((values, (rows, cols)),
                        shape=(n_r * n_t, n_r * n_t)).tocsc()
    injected = np.zeros(n_t)
    injected[:finger_cells] = np.pi / number / finger_cells
    source = -np.repeat(r * dr * dt, n_t)
    source[index[-1]] += injected
    voltage = spsolve(matrix, source).reshape(n_r, n_t)
    rim = voltage[-1] + injected / dt * dr / 2
    centre = voltage[0].mean()
    return rim[:finger_cells].mean() - centre, rim.mean() - centre


# ---------------- inputs (rough typical or round values) ----------------
radius = 0.150
j = 200.0                       # 20 mA/cm2
thicknesses = (1000e-9, 50e-9)
rho_bulk = 1.7e-8               # rough, copper near room temperature
density, molar_mass = 8960.0, 63.55e-3
plateau_width = 1.0             # rough width of the limiting-current plateau
area_resistance = 50e-4         # 50 ohm cm2, linear comparison case
grain_allowance = 2.0           # rough total resistivity factor at 50 nm
finger_number, finger_width = 36, 2e-3
barrier_rho, barrier_thickness = 2.0e-6, 20e-9
liquid_layer, liquid_conductivity = 1e-4, 0.5

# ---------------- derived quantities ----------------
atom_density = density / molar_mass * const.N_A
k_fermi = (3 * np.pi**2 * atom_density)**(1 / 3)
mean_free_path = const.hbar * k_fermi / (atom_density * const.e**2 * rho_bulk)
total_current = np.pi * radius**2 * j
edge_sheet_current = j * radius / 2

# ---------------- tests ----------------
# Uniform dissolution: grid against the quadratic profile at two radii.
rs_test = rho_bulk / thicknesses[1]
centre, halfway, _ = square_network(rs_test, radius, j, 0.0, 0.0)
network_drop = -centre
formula_drop = uniform_drop(rs_test, j, radius)
assert abs(network_drop / formula_drop - 1) < 0.005
assert abs((halfway - centre) / (formula_drop / 4) - 1) < 0.01

# Linear kinetics: grid solution against the Bessel-function results.
centre, _, current = square_network(rs_test, radius, 0.0,
                                    1 / area_resistance, 1.0)
ratio, drop = linear_kinetics(rs_test, area_resistance,
                              current / (np.pi * radius**2), radius)
assert abs(centre / ratio - 1) < 0.01
assert abs((1 - centre) / drop - 1) < 0.01

# Contact fingers: polar grid against the Fourier series (quarter coverage).
finger_drop, mean_rim_drop = polar_network(12, 10)
assert abs(mean_rim_drop / 0.25 - 1) < 0.005
assert abs((finger_drop - 0.25) / finger_extra(12, 0.25) - 1) < 0.03

# Surface scattering: sampled electron histories against the integral.
rng = np.random.default_rng(7)
samples = 2_000_000
uz = rng.uniform(-1, 1, samples)
ux2 = (1 - uz**2) * np.cos(rng.uniform(0, 2 * np.pi, samples))**2
height = rng.uniform(0, thicknesses[1], samples)
back = np.where(uz > 0, height, thicknesses[1] - height) / np.abs(uz)
path = np.minimum(rng.exponential(mean_free_path, samples), back)
sampled_factor = 1 / (3 * np.mean(ux2 * path) / mean_free_path)
factor_50 = surface_factor(thicknesses[1], mean_free_path)
assert abs(sampled_factor / factor_50 - 1) < 0.006   # sampling noise

# ---------------- worked example ----------------
print(f"wafer radius: {radius*1e3:.0f} mm")
print(f"current density: {j/10:.0f} mA/cm2")
print(f"bulk resistivity (rough): {rho_bulk*1e8:.2f} uohm cm")
print(f"total current: {total_current:.2f} A")
print(f"film current per width at edge: {edge_sheet_current/100:.3f} A/cm")
print(f"copper atom density: {atom_density*1e-6:.3e} cm^-3")
print(f"Fermi wavenumber: {k_fermi*1e-9:.2f} nm^-1")
print(f"electron mean free path: {mean_free_path*1e9:.1f} nm")
covered = finger_number * finger_width / (2 * np.pi * radius)
barrier_sheet = barrier_rho / barrier_thickness
surface_drops = []
for t in thicknesses:
    rs_bulk = rho_bulk / t
    factor = surface_factor(t, mean_free_path)
    rs = factor * rs_bulk
    drop = uniform_drop(rs, j, radius)
    surface_drops.append(drop)
    ratio, linear_drop = linear_kinetics(rs, area_resistance, j, radius)
    extra = rs * j * radius**2 * finger_extra(finger_number, covered)
    heat = rs * edge_sheet_current**2
    warming = heat * liquid_layer / liquid_conductivity
    print(f"--- film {t*1e9:.0f} nm ---")
    print(f"sheet resistance, bulk: {rs_bulk*1e3:.1f} mohm/square")
    print(f"drop, bulk: {uniform_drop(rs_bulk, j, radius)*1e3:.1f} mV")
    print(f"surface resistivity factor: {factor:.3f}")
    print(f"sheet resistance, surface: {rs*1e3:.1f} mohm/square")
    print(f"drop, surface: {drop*1e3:.1f} mV")
    print(f"linear case, centre/edge current: {ratio:.3f}")
    print(f"linear case, drop: {linear_drop*1e3:.1f} mV")
    print(f"mean extra drop, evenly fed fingers: {extra*1e3:.1f} mV")
    print(f"barrier/film conductance: {100*rs/barrier_sheet:.3f} %")
    print(f"edge Joule heat, ring contact: {heat*0.1:.3f} mW/cm2")
    print(f"ring edge warming across liquid, film heat only: {warming:.4f} K")
allowance_drop = grain_allowance * uniform_drop(rho_bulk / thicknesses[1],
                                                j, radius)
assert surface_drops[1] < plateau_width and allowance_drop < plateau_width
print("--- comparisons and remaining inputs ---")
print(f"drop ratio thin/thick, surface: {surface_drops[1]/surface_drops[0]:.1f}")
print(f"rough total resistivity factor, 50 nm: {grain_allowance:.1f}")
print(f"drop, 50 nm, rough factor: {allowance_drop*1e3:.0f} mV")
print(f"plateau width (rough): {plateau_width*1e3:.0f} mV")


def plateau_excess(t):
    rs = rho_bulk * surface_factor(t, mean_free_path) / t
    return uniform_drop(rs, j, radius) - plateau_width


limit_thickness = brentq(plateau_excess, 5e-9, 200e-9)
limit_rough = grain_allowance * rho_bulk * j * radius**2 / (4 * plateau_width)
print(f"thickness using up plateau, surface: {limit_thickness*1e9:.1f} nm")
print(f"same, rough factor held fixed: {limit_rough*1e9:.1f} nm")
print(f"linear area resistance: {area_resistance*1e4:.0f} ohm cm2")
print(f"contact fingers: {finger_number}, width {finger_width*1e3:.0f} mm")
print(f"rim fraction covered: {covered:.4f}")
print(f"barrier: {barrier_thickness*1e9:.0f} nm, {barrier_rho*1e8:.0f} uohm cm")
print(f"barrier sheet resistance: {barrier_sheet:.0f} ohm/square")
print(f"liquid layer: {liquid_layer*1e3:.1f} mm, {liquid_conductivity} W/(m K)")
removal_rate = j / (2 * const.e * atom_density)
removal_time = (thicknesses[0] - thicknesses[1]) / removal_rate
print(f"removal rate, two electrons per atom: {removal_rate*1e9:.2f} nm/s")
print(f"time from 1000 nm to 50 nm: {removal_time:.0f} s")
print(f"time to remove last 50 nm: {thicknesses[1]/removal_rate:.1f} s")
print(f"network check, 50 nm bulk drop: {network_drop*1e3:.1f} mV")
print(f"sampled surface factor, 50 nm: {sampled_factor:.3f}")
print("all tests passed")
```

Running it gives:

```
wafer radius: 150 mm
current density: 20 mA/cm2
bulk resistivity (rough): 1.70 uohm cm
total current: 14.14 A
film current per width at edge: 0.150 A/cm
copper atom density: 8.491e+22 cm^-3
Fermi wavenumber: 13.60 nm^-1
electron mean free path: 38.7 nm
--- film 1000 nm ---
sheet resistance, bulk: 17.0 mohm/square
drop, bulk: 19.1 mV
surface resistivity factor: 1.015
sheet resistance, surface: 17.3 mohm/square
drop, surface: 19.4 mV
linear case, centre/edge current: 0.981
linear case, drop: 19.3 mV
mean extra drop, evenly fed fingers: 4.8 mV
barrier/film conductance: 0.017 %
edge Joule heat, ring contact: 0.388 mW/cm2
ring edge warming across liquid, film heat only: 0.0008 K
--- film 50 nm ---
sheet resistance, bulk: 340.0 mohm/square
drop, bulk: 382.5 mV
surface resistivity factor: 1.354
sheet resistance, surface: 460.3 mohm/square
drop, surface: 517.8 mV
linear case, centre/edge current: 0.629
linear case, drop: 459.2 mV
mean extra drop, evenly fed fingers: 128.6 mV
barrier/film conductance: 0.460 %
edge Joule heat, ring contact: 10.357 mW/cm2
ring edge warming across liquid, film heat only: 0.0207 K
--- comparisons and remaining inputs ---
drop ratio thin/thick, surface: 26.7
rough total resistivity factor, 50 nm: 2.0
drop, 50 nm, rough factor: 765 mV
plateau width (rough): 1000 mV
thickness using up plateau, surface: 30.4 nm
same, rough factor held fixed: 38.2 nm
linear area resistance: 50 ohm cm2
contact fingers: 36, width 2 mm
rim fraction covered: 0.0764
barrier: 20 nm, 200 uohm cm
barrier sheet resistance: 100 ohm/square
liquid layer: 0.1 mm, 0.5 W/(m K)
removal rate, two electrons per atom: 7.35 nm/s
time from 1000 nm to 50 nm: 129 s
time to remove last 50 nm: 6.8 s
network check, 50 nm bulk drop: 382.5 mV
sampled surface factor, 50 nm: 1.352
all tests passed
```
